# Coverage of a Planar Surface by Randomly Nucleated Oxide Islands

## What dimensions fix

Suppose a bare silicon surface begins to oxidize at time \(t=0\). Oxide nuclei appear at random places and grow sideways as circular islands until they merge. Let \(\theta(t)\) be the mean fraction of the surface covered. It measures lateral coverage and says nothing about oxide thickness.

Two constants describe the process. The nucleation rate \(J\) is the number of nuclei formed per unit bare area and unit time, with dimensions length\(^{-2}\) time\(^{-1}\). The edge speed \(v\) has dimensions length time\(^{-1}\). If the surface is unbounded and nuclei start with zero radius, there is no other length or time in the problem. A product \(J^a v^b t^c\) is dimensionless if

\[
-2a+b=0,\qquad -a-b+c=0 ,
\]

so \(b=2a\) and \(c=3a\). Every dimensionless combination is a power of \(Jv^2t^3\), and therefore

\[
\theta(t)=f(s),\qquad s=Jv^2t^3 .
\]

The start of growth fixes the initial slope of \(f\). While islands are few, overlap is negligible and nearly all the surface is bare. Nuclei formed between \(t'\) and \(t'+dt'\) number \(J\,dt'\) per unit area, and each covers \(\pi v^2(t-t')^2\) at time \(t\). Hence

\[
\theta\simeq J\int_0^t \pi v^2(t-t')^2\,dt'=\frac{\pi}{3}Jv^2t^3 .
\]

This expression eventually exceeds one, so it cannot be the whole answer. The remaining task is to account for overlap and for the loss of bare area on which nuclei can form. The result is

\[
\boxed{\theta(t)=1-\exp\left(-\frac{\pi}{3}Jv^2t^3\right)} .
\]

The assumptions are these. The plane is infinite, uniform and initially bare. Nucleation events on bare surface are independent, with constant \(J\). Each island starts with zero radius, every free edge advances at the same constant \(v\), and oxide never disappears. The formula contains no \(\hbar\), charge or electron mass, so it reads the same in atomic units and in any other consistent units.

## Phantom nuclei

Real nuclei form on bare surface alone, so their positions depend on the earlier islands. This dependence can be removed. Imagine that additional, fictitious nuclei appear on covered surface, also at rate \(J\) per unit area. Real and fictitious nuclei together then appear at rate \(J\) everywhere, whatever has happened before. They form a uniform Poisson process: numbers in separate regions of space and time are independent.

The fictitious nuclei, called phantoms, must not change the coverage. Let island \(i\) start at time \(t_i\), and let a phantom appear inside it at \(t'\), a distance \(d\) from its centre. Being inside means \(d\le v(t'-t_i)\). At a later time \(t\), the farthest point of the phantom disc from the centre of island \(i\) is at distance

\[
d+v(t-t')\le v(t'-t_i)+v(t-t')=v(t-t_i).
\]

The right side is the radius of island \(i\), so the phantom stays inside its host. If the host is itself a phantom, the same argument places it inside an earlier island, and the chain ends at a real one. Coverage may therefore be computed as if nuclei appeared at rate \(J\) on the whole plane.

The equality of speeds matters. Suppose instead that an island of age \(a\) had radius \(\sqrt{Da}\), with \(D\) a constant, so that old islands grew more slowly than young ones. A phantom born at the edge of a host of age \(a\) would, after a further time \(b\), reach a distance \(\sqrt{Da}+\sqrt{Db}\) from the host's centre. The host's radius would be \(\sqrt{D(a+b)}\), which is smaller. The phantom would protrude and add false coverage.

## First derivation: the history of one point

Choose a point on the surface and ask whether it is bare at time \(t\). A nucleus formed at \(t'\) has radius \(v(t-t')\) at time \(t\). It covers the chosen point if it formed within that distance of it. The point is bare if no nucleus, real or phantom, formed in the region

\[
0<t'<t,\qquad r\le v(t-t'),
\]

where \(r\) is distance from the point. In a diagram with two space axes and one time axis, this region is a cone.

Divide the cone into small cells, cell \(k\) having area \(\Delta A_k\) and duration \(\Delta t_k\). The probability that a cell contains a nucleus is \(J\Delta A_k\Delta t_k\), up to terms of second order in the cell size. The cells are independent, so the probability that all are empty is

\[
P_{\rm bare}=\lim\prod_k\left(1-J\Delta A_k\Delta t_k\right).
\]

Take the logarithm and use \(\ln(1-\epsilon)=-\epsilon+O(\epsilon^2)\). The sum of the second-order terms vanishes as the cells shrink, because each is smaller than its first-order term by a factor that tends to zero. What remains is

\[
\ln P_{\rm bare}=-J\int_0^t\pi v^2(t-t')^2\,dt'\equiv -X(t).
\]

With \(u=t-t'\), the limits \(t'=0,t\) become \(u=t,0\), and \(dt'=-du\) reverses them:

\[
X(t)=\pi Jv^2\int_0^t u^2\,du=\frac{\pi}{3}Jv^2t^3 .
\]

All points of a uniform plane are equivalent, so the mean bare fraction equals the probability that one point is bare. Thus \(1-\theta=e^{-X}\), which is the stated result.

The quantity \(X\) is the total area of all discs per unit surface area, phantoms included and overlaps counted repeatedly. It can exceed one without contradiction. For small \(X\),

\[
\theta=X-\frac{X^2}{2}+O(X^3),
\]

where the first term is the isolated-island result found at the start.

## Second derivation: the advance of the free edge

The same law follows from a balance over the whole surface. In a short time \(dt\), covered area grows because free edges move outward. New nuclei formed during \(dt\) contribute at most \(J\,dt\,\pi v^2(dt)^2\) per unit area, which is of third order and drops out. Averaged over the surface, corrections where edges meet are of second order or higher. If \(L(t)\) is the length of free edge per unit surface area, then

\[
\frac{d\theta}{dt}=vL(t).
\]

First count all disc edges, including those of phantoms and those buried under other discs. A disc born at \(t'\) has circumference \(2\pi v(t-t')\), so the total edge length per unit area is

\[
L_{\rm all}=J\int_0^t2\pi v(t-t')\,dt'=\pi Jvt^2 .
\]

Now choose a point on one of these edges. It is free if no other disc covers it. In a Poisson process on an infinite plane, specifying one nucleus does not alter the distribution of the others. The other discs therefore leave this edge point bare with the same probability as any point of the plane, \(1-\theta\). Phantom edges need no separate treatment: they lie inside their hosts and are among the edges found to be buried. Consequently

\[
L=(1-\theta)\pi Jvt^2,\qquad
\frac{d\theta}{dt}=\pi Jv^2t^2(1-\theta).
\]

Divide by \(1-\theta\) and integrate from \(\theta(0)=0\):

\[
\int_0^{\theta}\frac{d\theta'}{1-\theta'}=\pi Jv^2\int_0^t t'^2\,dt',
\qquad
-\ln(1-\theta)=\frac{\pi}{3}Jv^2t^3 .
\]

Exponentiation gives the boxed formula again.

The factor \(1-\theta\) enters here once, as the fraction of edge still free. It must not also multiply \(J\) in \(L_{\rm all}\). The phantoms were introduced so that the discs would be independent, and removing them from \(L_{\rm all}\) while keeping the independent factor \(1-\theta\) would count exclusion twice.

## What each derivation assumes

Both arguments need independent nucleation and the containment of phantoms. They differ in how they use the uniformity of the surface.

The first finds the bare probability at one point. Uniformity makes the cone the same for every point, so this probability is also the mean bare fraction. If the surface has boundaries, they cut the cone differently at each position, but one can still find the probability at each position and then average. The second uses a single \(\theta\) for every edge element from the outset. On a surface where coverage varies with position, its closed equation for the mean no longer follows. In return, it gives the growth rate directly and shows why growth first accelerates and then slows: total edge length rises as \(t^2\), while the free fraction falls.

A second case shows how the time law depends on nucleation. Let randomly placed seeds of density \(N_0\) be present at \(t=0\), in addition to continuous nucleation. For a point to be bare, no seed may lie within distance \(vt\), which has probability \(\exp(-\pi N_0v^2t^2)\). Seeds and later nuclei are independent, so the probabilities multiply:

\[
\theta=1-\exp\left(-\pi N_0v^2t^2-\frac{\pi}{3}Jv^2t^3\right).
\]

With \(J=0\) the exponent grows as \(t^2\); with \(N_0=0\) it grows as \(t^3\). A plot of \(\ln[-\ln(1-\theta)]\) against \(\ln t\) then has slope 2 or 3 respectively. When both are present, the two terms are equal at \(t=3N_0/J\), with seeds dominant before this time and continuous nucleation after it.

## Characteristic times and island density

Define \(\tau\) by \(X(\tau)=1\):

\[
\tau=\left(\frac{3}{\pi Jv^2}\right)^{1/3},\qquad
\theta=1-e^{-(t/\tau)^3}.
\]

Half coverage requires \((t/\tau)^3=\ln2\), hence \(t_{1/2}=\tau(\ln2)^{1/3}\). The growth rate is

\[
\frac{d\theta}{dt}=\frac{3t^2}{\tau^3}e^{-(t/\tau)^3}.
\]

Setting its derivative to zero gives

\[
\left(\frac{6t}{\tau^3}-\frac{9t^4}{\tau^6}\right)e^{-(t/\tau)^3}=0,
\qquad t_{\rm peak}=\tau\left(\frac23\right)^{1/3}.
\]

The coverage at that moment is \(1-e^{-2/3}\), whatever the values of \(J\) and \(v\).

Real nuclei form at rate \(J(1-\theta)\) per unit total area. Their final density is therefore

\[
N=J\int_0^\infty e^{-(t/\tau)^3}dt .
\]

Put \(y=(t/\tau)^3\), so that \(dt=(\tau/3)y^{-2/3}dy\). Then

\[
N=\frac{J\tau}{3}\int_0^\infty y^{-2/3}e^{-y}dy
=\frac{J\tau}{3}\Gamma\left(\frac13\right)=J\tau\,\Gamma\left(\frac43\right).
\]

Here \(N\) counts nucleation events. After merging, the islands are no longer separate objects.

## A first oxide layer on silicon

Take the round values \(J=1.0\times10^{-6}\ \mathrm{nm^{-2}\,s^{-1}}\) and \(v=0.050\) nm/s. They are rough choices for slow island growth near 900 K in \(10^{-7}\) Torr of oxygen, not measurements. Then \(Jv^2=2.5\times10^{-9}\ \mathrm{s^{-3}}\), and

\[
\tau=\left(\frac{3}{\pi\times2.5\times10^{-9}}\right)^{1/3}\mathrm{s}=726\ \mathrm{s}.
\]

An island born at the start would then have radius \(v\tau=36\) nm if it met no other. The coverage is

| Time (s) | \(\theta\) |
|---:|---:|
| 300 | 0.068 |
| 500 | 0.279 |
| 700 | 0.593 |
| 900 | 0.852 |

Growth is fastest at 634 s, when \(\theta=0.487\), and half coverage follows at 642 s. The final density of nuclei is \(6.48\times10^{-4}\ \mathrm{nm^{-2}}\), or \(6.48\times10^{10}\ \mathrm{cm^{-2}}\). Each nucleus accounts on average for about 1540 nm\(^2\).

At 900 s the exponent is \(X=1.91\). If \(J\) inside \(X\) were wrongly replaced by \(J(1-\theta)\), with \(\theta\) taken from the boxed formula, numerical integration would give a coverage of 0.828 instead of 0.852.

The formula puts the bare fraction at \(10^{-6}\) when \(t=\tau(\ln10^6)^{1/3}=1741\) s. With 6.78 silicon atoms per nm\(^2\) in a surface layer, that is an average of one bare atomic site in about \(1.5\times10^5\) nm\(^2\). A continuum model with smooth edges is an extrapolation at this stage, so the time should not be read as a guarantee of a closed film.

## How far neglected effects move the result

**Steps.** Suppose parallel atomic steps stop the islands and divide the surface into terraces of width \(w=100\) nm. For a point at distance \(x\) from one step, only nuclei on its own terrace count. Let \(A(x,R)\) be the part of a disc of radius \(R\), centred on the point, that lies within the terrace. The first derivation gives

\[
\theta=1-\frac1w\int_0^w
\exp\left[-J\int_0^tA(x,vu)\,du\right]dx .
\]

Midpoint integration at \(t=\tau\) gives 0.582, against 0.632 on the unbroken plane. Points near a step are reached from fewer directions and stay bare longer.

**Seeds and nucleus size.** With \(N_0=10^{-5}\ \mathrm{nm^{-2}}\), coverage at \(\tau\) rises to 0.647. The two terms in the exponent are equal at \(3N_0/J=30\) s, so these seeds control only the earliest growth. If nuclei instead start with radius \(r_0=0.5\) nm, the disc radius is \(r_0+vu\) at age \(u\), and

\[
X=J\int_0^t\pi(r_0+vu)^2du
=\frac{\pi J}{3v}\left[(r_0+vt)^3-r_0^3\right].
\]

This gives an upper bound of 0.647 at \(\tau\). It is a bound because a phantom born near an edge now protrudes, which adds coverage that real islands do not supply.

**Temperature.** Let both \(J\) and \(v\) vary as \(e^{-E/k_BT}\), with an assumed \(E=1.0\) eV. Since \(\tau\propto(Jv^2)^{-1/3}\), it varies as \(e^{E/k_BT}\). A rise from 900 to 905 K shortens \(\tau\) from 726 to 676 s. At the fixed time 726 s, the exponent becomes \((725.6/675.7)^3=1.24\) and the coverage 0.71. For these inputs and at this time, a 5 K error in either direction changes the coverage by about 0.08, more than any of the preceding effects. By 900 s, blocking steps lower it by 0.056, slightly more than a 5 K rise adds (0.054) but less than a 5 K fall removes (0.067). The direction of the shift rests on the assumption that both rates rise with temperature. Where loss of silicon as SiO competes with oxide nucleation, \(J\) can fall on heating, and \(\tau\) lengthens if the product \(Jv^2\) falls.

**Oxygen supply.** Kinetic theory gives the flux of oxygen molecules as \(F=P/\sqrt{2\pi mk_BT_g}\), where \(m\) is the molecular mass. For \(P=10^{-7}\) Torr and gas at \(T_g=300\) K, \(F=0.359\ \mathrm{nm^{-2}\,s^{-1}}\). Let the film convert one silicon layer to SiO\(_2\), using one O\(_2\) per silicon atom. A (001) layer contains \(n=2/a^2=6.78\) atoms per nm\(^2\) for a lattice constant \(a=0.543\) nm. At the peak rate, \(1.62\times10^{-3}\ \mathrm{s^{-1}}\), the fraction of arriving molecules that must react is

\[
\frac{n}{F}\frac{d\theta}{dt}
=\frac{6.78}{0.359}\times1.62\times10^{-3}=0.031 .
\]

This average includes molecules that land on oxide. If only those landing on bare silicon can react, divide by \(1-\theta\). The required fraction becomes \((n/F)(3t^2/\tau^3)\), which grows as \(t^2\) and reaches 0.45 at 1741 s. It is already 0.060 at the peak rate. Constant \(v\) can hold only while this fraction stays below the probability \(p\) that a molecule arriving on bare silicon reacts, and in any case \(\theta\le1-e^{-pFt/n}\). For \(p=0.05\) the limit is reached near 580 s. For \(p=0.01\), the order usually quoted for thermal O\(_2\) on clean silicon, it is reached near 260 s, at \(\theta\approx0.045\), and the coverage at 900 s could not exceed 0.38. The chosen \(J\) and \(v\) would then be too fast for this pressure, and oxygen supply would slow most of the growth, not only the closing of the last holes.

**Loss of silicon.** Oxygen can also remove silicon from bare areas as volatile SiO. Assume that a fraction \(q=0.01\) of the molecules arriving there do so, each removing two silicon atoms. The mean time for which a point stays bare is \(\int_0^\infty(1-\theta)dt=N/J=648\) s. The mean loss is

\[
\frac{2qF}{n}\frac{N}{J}
=\frac{2\times0.01\times0.359\times648}{6.78}\approx0.7\ \text{layer},
\]

or about 0.09 nm, since layers are \(a/4\) apart. This is small beside an island radius but not beside an atomic step. Areas covered late lose more than areas covered early, so the surface need not remain a single flat terrace. The estimate is proportional to the assumed \(q\).

**The real case.** The example belongs to vacuum experiments on clean silicon. Its pressure is far below that of ordinary furnace oxidation, and its parameters should not be carried over to device oxides. Real wafers have steps, and the model's unbroken plane fails if those steps stop islands; for 100 nm terraces this lowers coverage at \(\tau\) by 0.05. A measured slope near 3 would be consistent with constant nucleation and constant edge speed, but would not prove either: seeds all present at \(t=0\), with radii growing as \(t^{3/2}\), would give the same slope. Even if both are constant, coverage alone cannot give their separate values, because it depends on \(J\) and \(v\) only through \(Jv^2\). The density of nuclei, counted as they form and before they merge, supplies the missing information: its final value is proportional to \(J\tau\), so measuring both \(N\) and \(\tau\) determines \(J=N/[\tau\Gamma(4/3)]\), and then \(v\), provided the model's assumptions hold.
